\section*{Spin Hall response of a Rashba gas: from terahertz drive to dc}

A two-dimensional electron gas with linear Rashba coupling is driven by a terahertz field $E$ along $x$ and carries a spin current along $y$. How does this current change, in sign and size, when one condition is altered: a static field, a higher frequency, a lower density, a stronger coupling or a reversed coupling?

\subsection*{Conventions and the dc constraint}

The electron charge is $-e$ and
\begin{equation}
H=\frac{\hbar^2k^2}{2m}+\alpha(k_y\sigma_x-k_x\sigma_y)+V(\mathbf r)+eE(t)x ,
\label{eq:H}
\end{equation}
where the disorder potential $V$ does not act on spin. The $y$ velocity is $v_y=\hbar k_y/m+\alpha\sigma_x/\hbar$. Its spin part anticommutes with $\sigma_z$, so the spin current operator is
\begin{equation}
j_y^z=\frac{\hbar}{4}\{\sigma_z,v_y\}=\frac{\hbar^2k_y}{2m}\sigma_z .
\label{eq:j}
\end{equation}
Both $V$ and $eEx$ commute with $\sigma_y$. The Heisenberg equation therefore gives
\begin{equation}
\frac{d\sigma_y}{dt}=-\frac{2\alpha}{\hbar}k_y\sigma_z
\quad\Rightarrow\quad
j_y^z=-\frac{\hbar^3}{4m\alpha}\frac{d\sigma_y}{dt} .
\label{eq:heis}
\end{equation}
Let $J$ be the sum of $\langle j_y^z\rangle$ per area and $n$ the electron density. The sum of $\langle\sigma_y\rangle$ per area stays between $-n$ and $n$, so the average of $J$ over a time $T$ obeys
\begin{equation}
|\overline{J}|\le\frac{\hbar^3 n}{2m|\alpha|T} .
\label{eq:bound}
\end{equation}
It vanishes as $T\to\infty$. In a steady state $J=0$, hence the dc value of $\sigma_{\mathrm{SH}}=J/E$ is zero for any such $V$.

\subsection*{Terahertz drive}

An oscillating spin density permits an oscillating $J$. Take $\tau\to\infty$ at fixed $\omega$, where $\tau$ is the scattering time, with zero temperature and a weak, slowly switched-on field. Let $\alpha>0$. The branches $\lambda=\pm1$ have energy $\hbar^2k^2/2m+\lambda\alpha k$ and spin direction $\lambda(k_y,-k_x,0)/k$. With $\hbar\dot k_x=-eE$, differentiating the precession equation for $s_z=\langle\sigma_z\rangle$ gives, to first order in $E$,
\begin{equation}
\ddot s_z+\Omega_k^2s_z=-\lambda\frac{2\alpha eE}{\hbar^2}\frac{k_y}{k},\qquad \Omega_k=\frac{2\alpha k}{\hbar} .
\label{eq:osc}
\end{equation}
Each spin is a driven oscillator. Equal $k$ on the two branches gives opposite contributions, which leaves the shell $k_+<k<k_-$ where $\lambda=-1$ alone is occupied. With both branches occupied,
\begin{equation}
k_\pm=\sqrt{2\pi n-\kappa^2}\mp\kappa,\qquad \kappa=\frac{m\alpha}{\hbar^2} .
\label{eq:k}
\end{equation}

\subsection*{Prediction by reasoning}

Start with $\omega$ below all $\Omega_k$ of the shell.

\begin{itemize}
\item \textbf{Static field, disorder kept.} The steady-state constraint applies, so the whole response is lost.
\item \textbf{Frequency raised above the shell.} A driven oscillator reverses phase across its resonance, so $\sigma_{\mathrm{SH}}$ changes sign.
\item \textbf{Density lowered.} The shell moves to smaller $k$ and $\Omega_k$ approaches $\omega$ from above, so the response grows.
\item \textbf{Coupling strengthened.} The torque and the shell width each scale as $\alpha$. At fixed $k$ the response goes as $\alpha^2/(\Omega_k^2-\omega^2)$ with $\Omega_k\propto\alpha$, so it falls.
\item \textbf{Coupling reversed.} The transformation $\sigma_zH\sigma_z$ reverses $\alpha$ and leaves $j_y^z$ unchanged, so nothing changes.
\end{itemize}

\subsection*{Prediction by calculation}

The forced solution of (\ref{eq:osc}), inserted in (\ref{eq:j}) and summed over the shell, gives
\begin{equation}
\sigma_{\mathrm{SH}}(\omega)=\frac{\alpha e}{4\pi m}\int_{k_+}^{k_-}\frac{k^2\,dk}{\Omega_k^2-\omega^2} .
\label{eq:int}
\end{equation}
With $\omega_\pm=2\alpha k_\pm/\hbar$ and $\omega$ outside the band from $\omega_+$ to $\omega_-$,
\begin{equation}
\sigma_{\mathrm{SH}}=\frac{e}{8\pi}\left[1+\frac{\omega}{2(\omega_--\omega_+)}\ln\frac{(\omega_--\omega)(\omega_++\omega)}{(\omega_-+\omega)(\omega_+-\omega)}\right] .
\label{eq:final}
\end{equation}
For $\omega\to0$ this tends to $e/8\pi$, because $\tau\to\infty$ was taken first. The dc entry below comes from the steady-state constraint instead.

The model gas has assumed values $m=$ 0.05 $m_e$, $\alpha=$ 20 meV nm, $n=$ 10¹² cm$^{-2}$ and $\tau=$ 10 ps. The starting frequency is 1 THz, where $\omega\tau=$ 62.8. Over the terahertz cases, the smallest distance of $\omega$ from the band, multiplied by $\tau$, is 36.6. The table gives the collisionless values from (\ref{eq:final}), with one change at a time.

\begin{center}
\begin{tabular}{lccc}
Condition & Band (THz) & $\sigma_{\mathrm{SH}}/(e/8\pi)$ & Change \\
\hline
Starting point & 2.29 to 2.55 & 1.21 & 0 \\
Static field, disorder kept & --- & 0 & −1.21 \\
Frequency 4 THz & 2.29 to 2.55 & −0.581 & −1.79 \\
Density halved & 1.58 to 1.84 & 1.53 & 0.321 \\
Coupling doubled & 4.31 to 5.33 & 1.05 & −0.161 \\
Coupling reversed & 2.29 to 2.55 & 1.21 & 0 \\
\end{tabular}
\end{center}

The signs agree with the reasoning. Doubling the coupling brings the response closer to $e/8\pi$.

The static case can also be bounded for a finite averaging time. For an assumed field of 10 V/cm and an average over 1000 ns, (\ref{eq:bound}) limits $|\overline J|$ to 0.63\% of $eE/8\pi$. Doubling the averaging time halves this limit.